# Acoustic-phonon mobility: Boltzmann solution and displaced Maxwellian compared

**Setting.** Electrons of charge magnitude \(e\) occupy one isotropic parabolic band, \(E=\hbar^2k^2/2m=mv^2/2\), in three dimensions. They are dilute, so the equilibrium occupation is Maxwellian, \(f_0\propto e^{-x}\) with \(x=E/k_BT\), and Pauli blocking is dropped. A weak, uniform, steady field of magnitude \(\mathcal E\) exerts the force \(F=e\mathcal E\), whose direction defines the positive \(z\) axis. The mobility \(\mu=v_d/\mathcal E\) is then positive, \(v_d\) being the mean velocity.

The electrons scatter from long-wavelength longitudinal acoustic strain. A strain \(S\) shifts the band edge by \(\Xi S\), and the elastic constant is \(c_l\). Phonon energies are taken as small compared with \(k_BT\), so the lattice is classical and the scattering elastic. "Exact" below means exact for the linearised Boltzmann equation of this model.

## (a) The scattering time

**Question.** Find the scattering rate \(1/\tau\) as a function of \(x\).

**Answer.** Write the strain as a Fourier sum with components \(S_{\mathbf q}\). In a volume \(V\) the elastic energy is \(\tfrac12c_lV\sum_{\mathbf q}|S_{\mathbf q}|^2\). Since the strain is real, \(S_{-\mathbf q}=S_{\mathbf q}^*\), so the pair \(\pm\mathbf q\) has energy \(c_lV|S_{\mathbf q}|^2\) and two real degrees of freedom. Equipartition gives this pair the mean energy \(2\times\tfrac12k_BT\). Hence

\[
\langle|S_{\mathbf q}|^2\rangle=\frac{k_BT}{c_lV},\qquad |M|^2=\frac{\Xi^2k_BT}{c_lV}.
\]

The squared matrix element does not depend on \(\mathbf q\), so all final directions are equally likely. Spin is conserved, and the density of final states per volume for one spin is

\[
g(E)=\frac{4\pi k^2}{(2\pi)^3}\frac{dk}{dE}=\frac{k^2}{2\pi^2}\,\frac{m}{\hbar^2k}=\frac{mk}{2\pi^2\hbar^2}.
\]

The golden rule then gives

\[
\frac1\tau=\frac{2\pi}{\hbar}\,\frac{\Xi^2k_BT}{c_l}\,\frac{mk}{2\pi^2\hbar^2}
=\frac{\Xi^2k_BT\,mk}{\pi\hbar^3c_l}.
\]

With \(k=k_T\sqrt x\) and \(k_T=\sqrt{2mk_BT}/\hbar\),

\[
\frac1\tau=\frac{\sqrt x}{\tau_0},\qquad \tau_0=\frac{\pi\hbar^3c_l}{\Xi^2k_BT\,mk_T}.
\]

Fast electrons scatter more often because they have more final states.

## (b) The exact mobility

**Question.** Linearise the Boltzmann equation, solve it and find the mobility.

**Answer.** Put \(f=f_0(1+\phi)\). To first order in the field, the force term is

\[
F\frac{\partial f_0}{\partial p_z}=F\frac{\partial E}{\partial p_z}\frac{df_0}{dE}=-\frac{Fv_z}{k_BT}f_0 .
\]

Let \(W_{\mathbf k\mathbf k'}\) be the rate from \(\mathbf k\) to \(\mathbf k'\). For elastic scattering \(W_{\mathbf k\mathbf k'}=W_{\mathbf k'\mathbf k}\), and \(f_0\) is equal at both ends. Scattering in minus scattering out is therefore

\[
\sum_{\mathbf k'}\left(W_{\mathbf k'\mathbf k}f'-W_{\mathbf k\mathbf k'}f\right)=-f_0\,C\phi,\qquad
C\phi=\sum_{\mathbf k'}W_{\mathbf k\mathbf k'}(\phi-\phi').
\]

In the steady state the force term equals the collision term, so

\[
C\phi=\frac{Fv_z}{k_BT}.
\]

Try a \(\phi\) that is odd in direction. Final directions are uniform over the energy shell, so the sum over \(\phi'\) vanishes and \(C\phi=\phi/\tau\). The solution is

\[
\phi=\frac{F\tau v_z}{k_BT}.
\]

A function of energy alone could be added, since \(C\) annihilates it, but it carries no current.

Let \(\langle\cdot\rangle\) be the average over \(f_0\), whose energy distribution is \(\sqrt x\,e^{-x}dx/\Gamma(\tfrac32)\). Using \(\langle v_z\rangle=0\), the directional average \(v_z^2\to v^2/3\), and \(v^2=2k_BTx/m\),

\[
v_d=\langle v_z\phi\rangle=\frac{F}{3k_BT}\langle v^2\tau\rangle
=\frac{2F}{3m\,\Gamma(\frac32)}\int_0^\infty\tau x^{3/2}e^{-x}dx .
\]

Since \(\tfrac32\Gamma(\tfrac32)=\Gamma(\tfrac52)\), this is

\[
\mu_{\rm ex}=\frac em\langle\!\langle\tau\rangle\!\rangle,\qquad
\langle\!\langle g\rangle\!\rangle=\frac1{\Gamma(\frac52)}\int_0^\infty g\,x^{3/2}e^{-x}dx .
\]

For \(\tau=\tau_0x^{-1/2}\) the integral is \(\tau_0\Gamma(2)=\tau_0\), and \(\Gamma(\tfrac52)=3\sqrt\pi/4\). Thus

\[
\mu_{\rm ex}=\frac{4}{3\sqrt\pi}\,\frac{e\tau_0}{m}=0.7523\,\frac{e\tau_0}{m}.
\]

The divergence of \(\tau\) at \(x\to0\) is harmless, because the integrand there is proportional to \(x\).

## (c) A bound from trial functions

**Question.** Show that any trial function \(\psi\) with \(\langle\psi C\psi\rangle>0\) yields a lower bound on the mobility.

**Answer.** Write \((\psi,\phi)=\langle\psi\phi\rangle\). In \((\psi,C\phi)\), exchange the labels \(\mathbf k\) and \(\mathbf k'\) and take half the sum of the two forms. Since \(f_0W_{\mathbf k\mathbf k'}\) is symmetric,

\[
(\psi,C\phi)=\frac{1}{2\sum_{\mathbf k}f_0}\sum_{\mathbf k\mathbf k'}f_0W_{\mathbf k\mathbf k'}(\psi-\psi')(\phi-\phi').
\]

So \(C\) is symmetric and \((\psi,C\psi)\ge0\). Let \(X\) solve \(CX=v_z\). Then \(\phi=FX/k_BT\), and

\[
\mu_{\rm ex}=\frac{e}{k_BT}(v_z,X)=\frac{e}{k_BT}(X,CX).
\]

For every real \(\lambda\),

\[
0\le(\psi-\lambda X,\,C(\psi-\lambda X))=(\psi,C\psi)-2\lambda(\psi,CX)+\lambda^2(X,CX).
\]

A quadratic that never becomes negative has a non-positive discriminant, so \((\psi,CX)^2\le(\psi,C\psi)(X,CX)\). Inserting \(CX=v_z\) on the left gives

\[
\mu_{\rm ex}\ \ge\ \mu[\psi]=\frac{e}{k_BT}\,\frac{(\psi,v_z)^2}{(\psi,C\psi)} .
\]

The amplitude of \(\psi\) cancels, so only its shape matters.

## (d) The rigidly displaced Maxwellian

**Question.** Evaluate the bound for a Maxwellian shifted rigidly by a small velocity \(u\), and interpret the result as a momentum balance.

**Answer.** The shift replaces \(v^2\) by \(v^2-2uv_z+u^2\) in the exponent. To first order in \(u\),

\[
f_0(\mathbf v-u\hat{\mathbf z})\simeq f_0\left(1+\frac{muv_z}{k_BT}\right),
\]

so the trial shape is \(\psi=v_z\). Equipartition gives \((v_z,v_z)=k_BT/m\). Because \(v_z\) is odd, \(Cv_z=v_z/\tau\). The conversion used in (b), with \(1/\tau\) in place of \(\tau\), gives

\[
(v_z,Cv_z)=\left\langle\frac{v_z^2}{\tau}\right\rangle=\frac{k_BT}{m}\left\langle\!\!\left\langle\frac1\tau\right\rangle\!\!\right\rangle .
\]

Therefore

\[
\mu_{\rm disp}=\frac{e}{k_BT}\,\frac{(k_BT/m)^2}{(k_BT/m)\langle\!\langle1/\tau\rangle\!\rangle}
=\frac{e}{m\,\langle\!\langle1/\tau\rangle\!\rangle}.
\]

Here

\[
\left\langle\!\!\left\langle\frac1\tau\right\rangle\!\!\right\rangle=\frac{\Gamma(3)}{\tau_0\Gamma(\frac52)}=\frac{8}{3\sqrt\pi\,\tau_0},\qquad
\mu_{\rm disp}=\frac{3\sqrt\pi}{8}\,\frac{e\tau_0}{m}=0.6647\,\frac{e\tau_0}{m}.
\]

The same result follows from momentum balance. The displaced distribution loses momentum at the rate \(\langle mv_z\phi/\tau\rangle=mu\langle\!\langle1/\tau\rangle\!\rangle\) per electron. Setting this equal to \(F\) gives \(u=F/(m\langle\!\langle1/\tau\rangle\!\rangle)\), and \(\mu_{\rm disp}=u/\mathcal E\). The exact solution averages the scattering time, the displaced distribution the scattering rate.

## (e) The ratio and its origin

**Question.** Find \(\mu_{\rm ex}/\mu_{\rm disp}\). At what energy do the two perturbations \(\phi\) cross in the same field?

**Answer.** Dividing the two results,

\[
\frac{\mu_{\rm ex}}{\mu_{\rm disp}}=\langle\!\langle\tau\rangle\!\rangle\left\langle\!\!\left\langle\frac1\tau\right\rangle\!\!\right\rangle
=\frac{4}{3\sqrt\pi}\cdot\frac{8}{3\sqrt\pi}=\frac{32}{9\pi}=1.1318 .
\]

The exact mobility is 13.2 % above the displaced estimate. Equivalently, the estimate lies 11.6 % below the exact value. A numerical solution of the collision operator on energy shells, which did not assume a relaxation time, gave the same factor, 1.131768.

Let \(v_T=\sqrt{2k_BT/m}\) and let \(\theta\) be the angle between \(\mathbf v\) and the force. Then \(v_z=v_T\sqrt x\cos\theta\), and

\[
\phi_{\rm ex}=\frac{F\tau_0v_T}{k_BT}\cos\theta,\qquad
\phi_{\rm disp}=\frac{3\sqrt\pi}{8}\,\frac{F\tau_0v_T}{k_BT}\sqrt x\cos\theta .
\]

The exact perturbation is independent of speed, because a faster electron gains more energy from the field per unit time but keeps its direction for a proportionally shorter time. A rigid shift forces \(\phi\) to grow with speed. The curves cross at \(\sqrt x=8/(3\sqrt\pi)\), so \(x=64/(9\pi)=2.26\).

Below this energy the exact perturbation is larger; above it the displaced one is. The displaced distribution thus puts too much of its current on electrons that scatter quickly. Its current per unit \(x\) varies as \(x^{3/2}e^{-x}\), with its peak at \(x=\tfrac32\); the exact one varies as \(xe^{-x}\), with its peak at \(x=1\).

## (f) One step beyond rigid displacement

**Question.** Improve the estimate with \(\psi=v_z(a_0+a_1x)\).

**Answer.** Let \(G=\Gamma(\tfrac52)\). The required products are

\[
(v_zx^i,v_z)=\frac{k_BT}{m}\frac{\Gamma(\frac52+i)}{G},\qquad
(v_zx^i,Cv_zx^j)=\frac{k_BT}{m\tau_0}\frac{\Gamma(3+i+j)}{G}.
\]

Hence, in units of \(e\tau_0/m\), the bound is \((\mathbf a\cdot\mathbf b)^2/(\mathbf a\cdot A\mathbf a)\), with

\[
\mathbf b=\begin{pmatrix}1\\5/2\end{pmatrix},\quad
A=\frac1G\begin{pmatrix}2&6\\6&24\end{pmatrix},\quad
A^{-1}=\frac{G}{12}\begin{pmatrix}24&-6\\-6&2\end{pmatrix}.
\]

By the inequality of (c), applied to the positive matrix \(A\), the maximum is \(\mathbf b\cdot A^{-1}\mathbf b\), reached at \(\mathbf a\propto A^{-1}\mathbf b\). It equals

\[
\frac{G}{12}\left(24-30+\frac{25}{2}\right)=\frac{13G}{24}=\frac{13\sqrt\pi}{32}=0.7201 .
\]

Relative to the exact value this is \(39\pi/128=0.957\), compared with \(9\pi/32=0.884\) for rigid displacement. The best shape is \(\psi\propto v_z(9-x)\): the correction removes weight from fast electrons, as (e) requires. Its change of sign at \(x=9\) is an artefact of the short polynomial, in a region of very small population.

Three and four terms give 0.978 and 0.987 of the exact mobility. In a test of the bound, 300 trial functions, each a polynomial in speed and \(\cos\theta\) with random coefficients, all stayed below the exact value; the best reached 0.903 of it.

## (g) Other scattering laws

**Question.** Generalise the ratio to \(\tau\propto x^r\). What happens when acoustic scattering acts together with piezoelectric scattering, for which \(|M|^2\propto1/q^2\)?

**Answer.** The same integrals give

\[
R(r)=\frac{\Gamma(\frac52+r)\,\Gamma(\frac52-r)}{\Gamma(\frac52)^2},\qquad |r|<\tfrac52 .
\]

This is even in \(r\), and \(R(0)=1\): a rigid shift is the true solution when \(\tau\) does not depend on energy.

Piezoelectric scattering favours small angles. Let \(\alpha\) be the scattering angle. By symmetry about \(\mathbf k\), the mean final velocity is \(\mathbf v\langle\cos\alpha\rangle\), so \(Cv_z=v_z/\tau\) still holds if each event is weighted by \(1-\cos\alpha\). Since \(q^2=2k^2(1-\cos\alpha)\), this weight cancels the angular dependence of \(1/q^2\). What remains is the density of states, proportional to \(k\), times \(1/k^2\). Thus \(\tau\propto k\), or \(r=+\tfrac12\), and the factor is again \(32/(9\pi)\), although now fast electrons carry more of the current than a rigid shift allows.

Together the two rates add to \(A_1\sqrt x+A_2/\sqrt x\). The opposite slopes partly compensate, and the total has a minimum at \(x=A_2/A_1\). The ratio can then lie well below 1.13, as the numbers in (h) show.

## (h) Numbers for cold, pure GaAs

**Question.** Evaluate the acoustic channel for GaAs at 30 K in a field of 0.010 V/cm, and judge what the model omits.

**Answer.** GaAs has the nearly spherical single valley that the model needs. Rough typical parameters are \(m=0.067\,m_e\), \(\Xi=8.0\) eV, density 5.3 g/cm³ and sound velocity \(c_s=5.2\) km/s, so \(c_l=143\) GPa. The formula in (a) gives \(\tau_0=189\) ps, and \(e\tau_0/m=4.95\times10^6\) cm²/Vs. Hence

\[
\mu_{\rm ex}=0.7523\times4.95\times10^6=3.72\times10^6\ \text{cm}^2/\text{Vs},
\]
\[
\mu_{\rm disp}=0.6647\times4.95\times10^6=3.29\times10^6\ \text{cm}^2/\text{Vs}.
\]

The drift velocities are 372 and 329 m/s. With \(k_BT=2.585\) meV, the perturbations cross at 5.85 meV.

These are partial mobilities, far above that of a real sample. High-purity GaAs at such temperatures has mobilities of the order of \(10^5\) cm²/Vs, because other scattering is stronger. The table uses a piezoelectric coupling \(K^2=0.0027\) without screening, \(10^{14}\) cm⁻³ ionised impurities, and \(5\times10^{13}\) cm⁻³ free electrons that screen the impurities. Letting the same electrons screen the piezoelectric field would raise the mobilities in the piezoelectric and acoustic + piezoelectric rows by 1–2 % and lower their ratios to 1.12 and 1.03, leaving the last row unchanged to the digits shown. The impurity rate is a Born estimate, which is poor here because \(k_BT\) lies below the donor binding energy of about 5.5 meV. A partial-wave sum for the same screened potential, with three quarters of the impurities attractive and one quarter repulsive as neutrality requires, lowers the impurity ratio from 2.50 to about 1.9 and the ratio for all three channels from 1.77 to about 1.45.

| Scattering | \(\mu_{\rm ex}\) (cm²/Vs) | \(\mu_{\rm disp}\) (cm²/Vs) | Ratio |
|---|---|---|---|
| Piezoelectric | \(1.28\times10^6\) | \(1.13\times10^6\) | 1.13 |
| Impurities | \(5.2\times10^5\) | \(2.1\times10^5\) | 2.50 |
| Acoustic + piezoelectric | \(8.7\times10^5\) | \(8.4\times10^5\) | 1.04 |
| All three | \(2.9\times10^5\) | \(1.7\times10^5\) | 1.77 |

The factor 1.13 therefore belongs to the acoustic channel, not to the sample. Adding the other two elastic channels lowers the exact mobility more than tenfold and raises the ratio to 1.77 in the Born estimate, or to about 1.45 with partial waves. Warmer devices also break the elastic assumption through polar optical phonons. At 30 K these add 0.86 % to the momentum-loss rate of the displaced acoustic distribution.

Three further corrections are small here. Giving the acoustic phonons their true energies and quantum occupations raises the displaced mobility by 0.47 % and the exact one by about 0.5 %, so the ratio changes by less than 0.1 %. Degeneracy changes the ratio by −0.02 %. Nonparabolicity raises the mass by about 0.3 % at \(E=k_BT\); with the matrix element unchanged, this lowers the exact mobility by about 1.4 % and the displaced one, taken as a rigid shift in \(\mathbf k\), by about 2.1 %, so the ratio rises by about 0.7 %.

Collisions between electrons are left out of the model and of the table, and they need not be small. In a parabolic band they conserve the total velocity, so their collision operator annihilates \(v_z\) and \(\mu_{\rm disp}\) is unchanged. They add a non-negative term to \((\psi,C\psi)\) for other shapes, which lowers \(\mu_{\rm ex}\) towards \(\mu_{\rm disp}\). At the free-electron density used for the table, a rough Born estimate with screened Coulomb collisions lowers the ratio from 1.13 to about 1.02 for the acoustic channel alone, and from 1.77 to about 1.6 for all three channels. These two numbers share the weakness of the Born approximation noted above and show only that the effect is large. The full factor \(32/(9\pi)\) therefore needs a much lower electron density (at \(5\times10^{11}\) cm⁻³ the same estimate still gives only about 1.10), and the ratios in the table are those without such collisions.

Linear response also limits the field. The field does work at the rate \(Fv_z\), which persists for a time \(\tau\), so energy diffuses with coefficient \(F^2v^2\tau/3\). Phonons exchange energies \(\hbar c_sq\) at the rate \(1/\tau\). For uniform final directions \(\langle q^2\rangle=2k^2\), so their coefficient is \((\hbar c_s)^2\langle q^2\rangle/2\tau=m^2c_s^2v^2/\tau\). The ratio is

\[
\frac{D_{\rm field}}{D_{\rm phonon}}=\frac13\left(\frac{e\mathcal E\tau}{mc_s}\right)^2 .
\]

At \(E=k_BT\), \(e\mathcal E\tau_0/m=495\) m/s, and the ratio is \((495/5200)^2/3=0.3\,\%\). It grows as \(\mathcal E^2\). At 0.1 V/cm it would be 30 %, and with acoustic phonons as the sole energy sink the electrons would no longer stay at the lattice temperature: the steady state of this energy diffusion has a mean energy about 16 % higher and a mobility about 10 % lower. The remaining parameters used above are static and high-frequency permittivities of 12.9 and 10.9, an optical phonon energy of 36 meV and a gap of 1.5 eV.

## Calculated quantities

```
Reduced exact mobility: 0.752253
Reduced displaced mobility: 0.664670
Factor from collision matrix: 1.131768
32/(9 pi): 1.131768
Displaced estimate below exact: 11.64 %
Best of 300 random trials / exact: 0.9029
Trial with 1 polynomial term(s) / exact: 0.88357
Trial with 2 polynomial term(s) / exact: 0.95720
Trial with 3 polynomial term(s) / exact: 0.97791
Trial with 4 polynomial term(s) / exact: 0.98654
Crossing energy: 2.2635 kT
Factor for tau ~ x^(-0.5): 1.131768
Factor for tau ~ x^(+0.0): 1.000000
Factor for tau ~ x^(+0.5): 1.131768
GaAs, rough typical inputs:
Temperature: 30 K; kT: 2.585 meV
Mass: 0.067 m_e; deformation potential: 8.0 eV
Density: 5.3 g/cm3; sound: 5.2 km/s
Elastic constant c_l: 143.3 GPa
Piezoelectric coupling K^2: 0.0027; gap: 1.5 eV
Permittivity static, high-frequency: 12.9, 10.9
Optical phonon energy: 36 meV
Free electrons: 5.0e+13 cm^-3
Ionised impurities: 1.0e+14 cm^-3
Field: 0.010 V/cm
Acoustic deformation-potential channel:
tau0 (at E = kT): 188.57 ps
Exact mobility: 3.7237e+06 cm2/Vs
Displaced mobility: 3.2902e+06 cm2/Vs
Exact drift velocity: 372.4 m/s
Displaced drift velocity: 329.0 m/s
Crossing energy: 5.852 meV
Neglected effects (mobilities: exact, displaced, factor):
Piezoelectric alone: 1.279e+06, 1.130e+06 cm2/Vs, 1.1318
Impurities alone: 5.167e+05, 2.066e+05 cm2/Vs, 2.5007
Acoustic + piezoelectric: 8.735e+05, 8.413e+05 cm2/Vs, 1.0383
All three elastic channels: 2.933e+05, 1.659e+05 cm2/Vs, 1.7678
Mesh-doubling shift of last line: 9.1e-13 %
Acoustic displaced loss rate: 7.979e+09 1/s
Polar optical displaced loss rate: 6.849e+07 1/s
Optical / acoustic loss rate: 0.86 %
Backscattering phonon energy / kT at E = kT: 0.179
Inelastic shift of displaced mobility: +0.47 %
n/N_c: 0.00363
Degeneracy shift of factor: -0.0155 %
Nonparabolic mass shift at E = kT: 0.30 %
Field / phonon energy diffusion at E = kT: 0.30 %
```
